# Small-Angle Deflection of a Fast Ion by a Screened Coulomb Potential: a program that tests the result

```python
# RESULT UNDER TEST
# A fast ion (mass M1, laboratory energy E) passes a free atom (mass M2) at
# impact parameter p. They repel with V(r) = (C/r) exp(-r/a).
# Laboratory deflection, with m = M1/M2 and K1 the modified Bessel function:
#   psi = C K1(p/a)/(a E) - (1+m) (C/(a E))^2 K1(2p/a) + third order
# The first term is the impulse approximation.
# Centre-of-mass energy: Ec = E/(1+m). Centre-of-mass angle: theta.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k0, k1

NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def potential(r, strengths, lengths):
    """Sum of exponentially screened Coulomb terms and its radial slope."""
    r = np.asarray(r, dtype=float)[..., None]
    C, a = np.atleast_1d(strengths), np.atleast_1d(lengths)
    term = C * np.exp(-r / a) / r
    return term.sum(-1), -(term * (1 / r + 1 / a)).sum(-1)


def turning_point(p, energy, C, a):
    def radial(r):
        return r * r * (1 - float(potential(r, C, a)[0]) / energy) - p * p
    high = 1.5 * p
    while radial(high) <= 0:
        high *= 1.5
    return brentq(radial, p, high, xtol=1e-15, rtol=1e-15, maxiter=300)


def angle_orbit(p, energy, C, a):
    """Centre-of-mass angle from the original orbit integral, u = 1/r."""
    u0 = 1 / turning_point(p, energy, C, a)
    phi = (NODES + 1) * np.pi / 4
    u = u0 * np.sin(phi)
    root = np.sqrt(1 - potential(1 / u, C, a)[0] / energy - (p * u) ** 2)
    area = np.sum(WEIGHTS * u0 * np.cos(phi) / root) * np.pi / 4
    return np.pi - 2 * p * area


def angle_exact(p, energy, C, a):
    """Centre-of-mass angle from the transformed integral, r = r0 + t^2."""
    r0 = turning_point(p, energy, C, a)
    t_max = np.sqrt(40 * np.max(a))
    t = (NODES + 1) * t_max / 2
    r = r0 + t * t
    V, slope = potential(r, C, a)
    root = np.sqrt(r * r * (1 - V / energy) - p * p)
    integrand = -slope / (energy - V) * 2 * t / root
    return p * np.sum(WEIGHTS * integrand) * t_max / 2


def to_lab(theta, m):
    return np.arctan2(np.sin(theta), np.cos(theta) + m)


def impulse(p, energy, C, a):
    C, a = np.atleast_1d(C), np.atleast_1d(a)
    return float(np.sum(C * k1(p / a) / (a * energy)))


def two_terms(p, energy, C, a, m):
    scale = C / (a * energy)
    return scale * k1(p / a) - (1 + m) * scale**2 * k1(2 * p / a)


# ---- Straight-path integrals, a = C = E = 1, with x = p sinh(w) ----
def straight_path_angle(p):
    h = 1e-5 * p

    def integrand(w):
        x = p * np.sinh(w)
        r_plus, r_minus = np.hypot(x, p + h), np.hypot(x, p - h)
        dV = np.exp(-r_plus) / r_plus - np.exp(-r_minus) / r_minus
        return -dV / (2 * h) * p * np.cosh(w)
    top = np.arccosh(1 + 60 / p)
    # Momentum kick / (M1 v) is half the full line integral of -dV/dp.
    return quad(integrand, 0, top, epsabs=0, epsrel=1e-8, limit=200)[0]


for b in (0.3, 1.0, 3.0, 8.0):
    assert abs(straight_path_angle(b) / impulse(b, 1, 1, 1) - 1) < 1e-6
    line = quad(lambda x: np.exp(-np.hypot(x, b)) / np.hypot(x, b),
                0, 60, epsabs=0, epsrel=1e-10, limit=200)[0]
    assert abs(2 * line / (2 * k0(b)) - 1) < 1e-7
assert abs(straight_path_angle(1e-3) * 1e-3 - 1) < 1e-4
far = np.sqrt(np.pi / 80) * np.exp(-40)
assert abs(straight_path_angle(40.0) / far - 1) < 0.015  # next term 3/(8b)

# ---- Both exact integrals agree, also at large angles ----
for b, eps in ((0.5, 0.5), (1.0, 0.1), (2.0, 2.0)):
    assert abs(angle_orbit(b, 1, eps, 1) - angle_exact(b, 1, eps, 1)) < 1e-7

# ---- Second-order term, and cubic decay of what remains ----
for b in (0.7, 1.0, 2.5):
    eps = 0.002
    second = (angle_orbit(b, 1, eps, 1) - eps * k1(b)) / eps**2
    assert abs(second / (-k1(2 * b)) - 1) < 0.02
rest = [abs(angle_exact(1.0, 1, e, 1) - two_terms(1.0, 1, e, 1, 0))
        for e in (0.04, 0.02)]
order = np.log2(rest[0] / rest[1])
assert 2.8 < order < 3.2

# ---- Relative error for distant passages: theta sqrt(p/(pi a)) ----
b, theta_small = 30.0, 1e-3
eps = theta_small / k1(b)
loss = 1 - angle_exact(b, 1, eps, 1) / theta_small
assert abs(loss / (theta_small * np.sqrt(b / np.pi)) - 1) < 0.05


# ---- Newtonian two-body motion in the laboratory, M1 = v = a = 1 ----
def collide(b, eps, m):
    strength, M2 = 0.5 * eps, 1 / m

    def motion(t, y):
        dx, dy = y[0] - y[4], y[1] - y[5]
        r = np.hypot(dx, dy)
        push = strength * np.exp(-r) * (1 / r**2 + 1 / r) / r
        fx, fy = push * dx, push * dy
        return [y[2], y[3], fx, fy, y[6], y[7], -fx / M2, -fy / M2]
    y = solve_ivp(motion, (0, 80), [-40, b, 1, 0, 0, 0, 0, 0],
                  method="DOP853", rtol=1e-11, atol=1e-13, max_step=1).y[:, -1]
    return np.arctan2(y[3], y[2]), 0.5 * M2 * (y[6] ** 2 + y[7] ** 2)


trajectory_ratios = []
for m in (0.1, 1.0, 5.0):
    b, eps = 1.5, 0.005
    psi, recoil = collide(b, eps, m)
    first = eps * k1(b)
    second = -(1 + m) * eps**2 * k1(2 * b)
    assert abs((psi - first) / second - 1) < 0.05
    assert abs(recoil / (m * 0.5 * psi**2) - 1) < 1e-3
    assert abs(to_lab(angle_exact(b, 1 / (1 + m), eps, 1), m) - psi) < 1e-8
    trajectory_ratios.append((m, psi / first))

# ---- Worked example: 30 keV Ga ion and a Ga atom (eV, angstrom) ----
Z, mass_u, m = 31, 69.723, 1.0
E, p = 30000.0, 1.0
bohr = sc.value("Bohr radius") * 1e10
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
a_zbl = 0.88534 * bohr / (2 * Z**0.23)
C_zbl = Z**2 * coulomb * np.array([0.18175, 0.50986, 0.28022, 0.02817])
L_zbl = a_zbl / np.array([3.19980, 0.94229, 0.40290, 0.20162])
V_p, slope_p = (float(q) for q in potential(p, C_zbl, L_zbl))
a = 1 / (-slope_p / V_p - 1 / p)     # slope match at r = p
C = V_p * p * np.exp(p / a)          # value match at r = p

psi1 = impulse(p, E, C, a)
psi2 = two_terms(p, E, C, a, m)
psi_exact = to_lab(angle_exact(p, E / (1 + m), C, a), m)
assert abs(psi2 / psi_exact - 1) < 0.005
assert abs(psi2 - psi_exact) < abs(psi1 - psi_exact)
recoil_impulse = m * E * psi1**2
theta_exact = angle_exact(p, E / (1 + m), C, a)
recoil_exact = 4 * m / (1 + m) ** 2 * E * np.sin(theta_exact / 2) ** 2
psi_zbl = impulse(p, E, C_zbl, L_zbl)
psi_zbl_exact = to_lab(angle_exact(p, E / (1 + m), C_zbl, L_zbl), m)
# Superposition of screened terms, tested where second order is negligible.
high_E = 100 * E
assert abs(angle_exact(p, high_E, C_zbl, L_zbl)
           / impulse(p, high_E, C_zbl, L_zbl) - 1) < 1e-3

# ---- Sizes of effects left out ----
a_firsov = 0.88534 * bohr / (2 * np.sqrt(Z)) ** (2 / 3)
C_mol = Z**2 * coulomb * np.array([0.35, 0.55, 0.10])
L_mol = a_firsov / np.array([0.3, 1.2, 6.0])
psi_moliere = impulse(p, E, C_mol, L_mol)
spacing = 2.7                         # rough Ga-Ga spacing, angstrom
psi_neighbour = impulse(spacing - p, E, C_zbl, L_zbl)

T, debye = 295.0, 300.0               # K; the Debye temperature is rough
M = mass_u * sc.atomic_mass
thermal = quad(lambda x: x / np.expm1(x), 0, debye / T)[0]
u_rms = np.sqrt(3 * sc.hbar**2 / (M * sc.k * debye)
                * (0.25 + (T / debye) ** 2 * thermal)) * 1e10
g, gw = np.polynomial.hermite_e.hermegauss(12)
gw = gw / gw.sum()
samples = np.array([impulse(p + u_rms * q, E, C, a) for q in g])
mean_psi = np.sum(gw * samples)
spread_psi = np.sqrt(np.sum(gw * (samples - mean_psi) ** 2))

speed = np.sqrt(2 * E * sc.e / M)
firsov_loss = (4.3e-8 * (2 * Z) ** (5 / 3) * speed * 100
               / (1 + 0.31 * (2 * Z) ** (1 / 3) * p) ** 5)
diffraction = sc.hbar / (M * speed * a * 1e-10)
passage_fs = p * 1e-10 / speed * 1e15
vibration_fs = sc.h / (sc.k * debye) * 1e15

print("TESTS")
print(f"Order of remainder after two terms: {order:.3f}")
for ratio, value in trajectory_ratios:
    print(f"M1/M2 = {ratio:.1f}: trajectory angle / impulse = {value:.5f}")
print("EXAMPLE: Ga ion passing a Ga atom")
print(f"Ion energy E: {E:.0f} eV")
print(f"Impact parameter p: {p:.2f} angstrom")
print(f"ZBL screening length: {a_zbl:.4f} angstrom")
print(f"ZBL potential at r = p: {V_p:.1f} eV")
print(f"Matched length a: {a:.4f} angstrom")
print(f"Matched strength C: {C:.0f} eV angstrom")
print(f"p/a: {p / a:.4f}")
print(f"K1(p/a): {k1(p / a):.5f}")
print(f"K1(2p/a): {k1(2 * p / a):.6f}")
print(f"C/(aE): {C / (a * E):.4f}")
print(f"Impulse angle: {psi1:.5f} rad = {np.degrees(psi1):.3f} degrees")
print(f"Second-order term: {psi2 - psi1:.6f} rad")
print(f"Two-term angle: {psi2:.5f} rad")
print(f"Exact classical angle, matched V: {psi_exact:.5f} rad")
print(f"Impulse excess over exact: {100 * (psi1 / psi_exact - 1):.2f} %")
print(f"Recoil energy, impulse: {recoil_impulse:.2f} eV")
print(f"Recoil energy, exact classical: {recoil_exact:.2f} eV")
print(f"Impulse angle, four-term ZBL: {psi_zbl:.5f} rad")
print(f"Exact classical angle, ZBL: {psi_zbl_exact:.5f} rad")
print("TABLE, same C and a: p (angstrom), impulse, two-term, exact (rad)")
for q in (0.25, 0.50, 0.75, 1.00, 1.50):
    exact = to_lab(angle_exact(q, E / (1 + m), C, a), m)
    print(f"{q:.2f}  {impulse(q, E, C, a):.5f}  "
          f"{two_terms(q, E, C, a, m):.5f}  {exact:.5f}")
print("EFFECTS LEFT OUT")
print(f"Moliere impulse angle: {psi_moliere:.5f} rad")
print(f"Moliere / ZBL angle: {psi_moliere / psi_zbl:.3f}")
print(f"Rough Ga-Ga spacing: {spacing:.1f} angstrom")
print(f"Opposite kick of facing atom: {psi_neighbour:.5f} rad")
print(f"Facing atom / main angle: {100 * psi_neighbour / psi_zbl:.1f} %")
print(f"Temperature: {T:.0f} K; rough Debye temperature: {debye:.0f} K")
print(f"Thermal rms displacement, one axis: {u_rms:.3f} angstrom")
print(f"Thermal rms spread of angle: {100 * spread_psi / psi1:.1f} %")
print(f"Shift of mean angle, thermal displacement along p only: {100 * (mean_psi / psi1 - 1):.1f} %")
print(f"Firsov electronic loss: {firsov_loss:.1f} eV")
print(f"Electronic loss / E: {100 * firsov_loss / E:.3f} %")
print(f"Diffraction angle hbar/(M1 v a): {diffraction:.2e} rad")
print(f"Passage time p/v: {passage_fs:.3f} fs")
print(f"Shortest lattice period: {vibration_fs:.0f} fs")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS
Order of remainder after two terms: 3.001
M1/M2 = 0.1: trajectory angle / impulse = 0.99920
M1/M2 = 1.0: trajectory angle / impulse = 0.99855
M1/M2 = 5.0: trajectory angle / impulse = 0.99567
EXAMPLE: Ga ion passing a Ga atom
Ion energy E: 30000 eV
Impact parameter p: 1.00 angstrom
ZBL screening length: 0.1063 angstrom
ZBL potential at r = p: 147.2 eV
Matched length a: 0.3256 angstrom
Matched strength C: 3175 eV angstrom
p/a: 3.0710
K1(p/a): 0.03689
K1(2p/a): 0.001151
C/(aE): 0.3250
Impulse angle: 0.01199 rad = 0.687 degrees
Second-order term: -0.000243 rad
Two-term angle: 0.01175 rad
Exact classical angle, matched V: 0.01175 rad
Impulse excess over exact: 2.02 %
Recoil energy, impulse: 4.31 eV
Recoil energy, exact classical: 4.14 eV
Impulse angle, four-term ZBL: 0.01187 rad
Exact classical angle, ZBL: 0.01163 rad
TABLE, same C and a: p (angstrom), impulse, two-term, exact (rad)
0.25  0.29804  0.24235  0.24748
0.50  0.08568  0.07789  0.07853
0.75  0.03074  0.02942  0.02948
1.00  0.01199  0.01175  0.01175
1.50  0.00204  0.00203  0.00203
EFFECTS LEFT OUT
Moliere impulse angle: 0.01645 rad
Moliere / ZBL angle: 1.385
Rough Ga-Ga spacing: 2.7 angstrom
Opposite kick of facing atom: 0.00117 rad
Facing atom / main angle: 9.8 %
Temperature: 295 K; rough Debye temperature: 300 K
Thermal rms displacement, one axis: 0.084 angstrom
Thermal rms spread of angle: 33.4 %
Shift of mean angle, thermal displacement along p only: 5.1 %
Firsov electronic loss: 22.0 eV
Electronic loss / E: 0.073 %
Diffraction angle hbar/(M1 v a): 9.71e-05 rad
Passage time p/v: 0.347 fs
Shortest lattice period: 160 fs
ALL CHECKS PASSED
```
